# Pinch-off and surface accumulation in a buried-channel silicon-carbide MOSFET

## Form of the answer

A uniform n-type layer of donor density $N_D$ and thickness $d$ lies between a gate oxide and a uniform p-type body of acceptor density $N_A$. Let $\varepsilon$ be the permittivity of the semiconductor, $C$ the oxide capacitance per area and $q>0$ the elementary charge. If the depletion edges are sharp, the thermal voltage sets no length of its own. Poisson's equation then offers one voltage scale,

$$V_0=\frac{qN_Dd^2}{\varepsilon},\qquad \ell=\frac{\varepsilon}{C}, \tag{1}$$

where $\ell$ is the oxide thickness expressed as an equivalent thickness of semiconductor. Let $U$ be the potential difference between neutral layer and neutral body. A critical state of the semiconductor, such as pinch-off, fixes its surface potential and its total charge without reference to the oxide. The oxide adds a voltage equal to minus that charge divided by $C$, because the gate must carry the opposite charge. Measured from the flat-band voltage $V_{FB}$, each critical gate voltage must therefore have the form

$$V_G-V_{FB}=V_0\left[a+b\,\frac{\ell}{d}\right], \tag{2}$$

with $a$ and $b$ functions of $U/V_0$ and $N_A/N_D$ alone. It remains to find them.

## Potentials and the gate relation

The channel is long, so the problem is one-dimensional. Let $x$ run from the oxide interface into the semiconductor, with the junction at $x=d$. The potential $\phi$ is zero in the neutral body and $U$ in a neutral part of the layer:

$$U=V_{bi}+V_{CB},\qquad qV_{bi}=E_g-(E_C-E_F)_n-(E_F-E_V)_p. \tag{3}$$

Here $V_{CB}\ge 0$ is the reverse bias between channel and body, and $E_g$ is the band gap. Depleted dopants are taken as fully ionized, and carriers obey Boltzmann statistics.

The gate voltage $V_G$ is measured from the local channel potential. With the channel Fermi level as zero of electron energy, the vacuum level lies at $\Phi_G-qV_G$ at the gate, where $\Phi_G$ is its work function. At the semiconductor surface it lies at $\chi+(E_C-E_F)_n-q(\phi_s-U)$, where $\chi$ is the electron affinity and $\phi_s=\phi(0)$. A potential drop $V_{ox}$ from gate to surface raises the electron energy by $qV_{ox}$. Equating this to the difference of the two levels gives

$$V_G=\frac{\Phi_G-\chi-(E_C-E_F)_n}{q}+(\phi_s-U)+V_{ox}. \tag{4}$$

Let $E_s$ be the field just inside the semiconductor, positive when it points inward, and $Q_f$ the fixed charge per area at the interface. Gauss's law gives $\varepsilon E_s-CV_{ox}=Q_f$, because $CV_{ox}$ is the displacement in the oxide. Hence $V_{ox}=(\varepsilon E_s-Q_f)/C$, and (4) becomes

$$V_G-V_{FB}=(\phi_s-U)+\frac{\varepsilon E_s}{C}, \tag{5}$$

$$V_{FB}=\frac{\Phi_G-\chi-(E_C-E_F)_n}{q}-\frac{Q_f}{C}. \tag{6}$$

Flat band here refers to the n-layer, not to the body.

## The two depletion regions

Suppose first that part of the layer is neutral. The junction depletes a width $x_n$ of the layer and $x_p$ of the body. Integrating $\phi''=-\rho/\varepsilon$, with zero field at each outer edge, gives

$$\phi=U-\frac{qN_D}{2\varepsilon}(x-d+x_n)^2\quad(d-x_n<x<d), \tag{7}$$

$$\phi=\frac{qN_A}{2\varepsilon}(d+x_p-x)^2\quad(d<x<d+x_p). \tag{8}$$

Continuity of the field $-\phi'$ at $x=d$ requires $N_Dx_n=N_Ax_p$. Continuity of the potential requires

$$U=\frac{q}{2\varepsilon}\left(N_Dx_n^2+N_Ax_p^2\right)=\frac{qN_Dx_n^2}{2\varepsilon}\left(1+\frac{N_D}{N_A}\right), \tag{9}$$

where $x_p=N_Dx_n/N_A$ was inserted. Therefore

$$x_n=\sqrt{\frac{2\varepsilon U N_A}{qN_D(N_A+N_D)}}. \tag{10}$$

A gate voltage below $V_{FB}$ depletes a second width $w$ from the surface. There $\phi=U-qN_D(w-x)^2/(2\varepsilon)$, so that

$$\phi_s-U=-\frac{qN_Dw^2}{2\varepsilon},\qquad E_s=-\phi'(0)=-\frac{qN_Dw}{\varepsilon}. \tag{11}$$

The field points out of the semiconductor, as positive donor charge requires. Inserting (11) in (5) gives

$$V_{FB}-V_G=\frac{qN_Dw^2}{2\varepsilon}+\frac{qN_Dw}{C}. \tag{12}$$

Multiplication by $2\varepsilon/(qN_D)$ turns this into $w^2+2\ell w=2\varepsilon(V_{FB}-V_G)/(qN_D)$. The positive root is

$$w=-\ell+\sqrt{\ell^2+\frac{2\varepsilon(V_{FB}-V_G)}{qN_D}}, \tag{13}$$

and the open channel holds $N_D(d-x_n-w)$ electrons per area.

## Thick layer: two separate voltages

If $d>x_n$, the neutral channel closes when $w$ reaches

$$x_s=d-x_n. \tag{14}$$

With the surface band bending $\psi=qN_Dx_s^2/(2\varepsilon)$, equation (12) gives the pinch-off voltage

$$V_P=V_{FB}-\psi-\frac{qN_Dx_s}{C}. \tag{15}$$

This has the form (2), with $a=-(x_s/d)^2/2$ and $b=-x_s/d$.

Surface accumulation begins when the surface electron density, $n_s=N_D\exp[q(\phi_s-U)/kT]$, reaches $N_D$. That means $\phi_s=U$. With a neutral layer behind the surface, (11) then gives $w=0$ and $E_s=0$, and (5) yields

$$V_{acc}=V_{FB}\qquad(d>x_n). \tag{16}$$

Between $V_P$ and $V_{acc}$ the electrons flow in a neutral sheet separated from the interface by the width $w$. Above $V_{acc}$ a surface layer conducts in parallel with it.

Differentiating (15) with respect to $d$ at fixed $U$, where $dx_s/dd=1$, gives

$$\frac{dV_P}{dd}=-\frac{qN_Dx_s}{\varepsilon}-\frac{qN_D}{C}. \tag{17}$$

A thicker layer needs a more negative gate. A larger reverse bias widens $x_n$, reduces $x_s$ and raises $V_P$ relative to the local channel. At a point where the channel potential is $V$ above a grounded source and body, the pinch-off gate voltage measured from the source is $V+V_P$, evaluated with $U=V_{bi}+V$.

Equation (15) also assumes that no hole layer screens the surface. Holes in equilibrium with the body have surface density $N_A\exp(-q\phi_s/kT)$, with $\phi_s=U-\psi$ at pinch-off. This must stay far below $N_D$. For comparable dopings, $U-\psi$ must therefore exceed several thermal voltages. A very thick or heavily doped layer violates this, and holes can then hold the surface depletion back before the channel closes. This presumes that holes can reach the surface; in a wide-gap material such as SiC thermal generation is negligible at room temperature, so they must come from an adjoining p-region.

## Thin layer: one surface onset

If $d<x_n$, the junction alone can deplete the whole layer. Raising the gate voltage from deep depletion raises the potential until it first reaches $U$ somewhere. Suppose this happened at an interior maximum $x=y$. The field vanishes there, so the region from $y$ to the junction would satisfy the same equations as (7) to (9) and have width $d-y=x_n$. But $d-y<d<x_n$, a contradiction. The potential therefore reaches $U$ first at the surface. Within the sharp-edge model there is no separate buried-channel pinch-off, and conduction starts at the surface.

At this onset the body is depleted to a new width $x_p$. The field at the junction is $qN_Ax_p/\varepsilon$. Since $dE/dx=qN_D/\varepsilon$ in the layer,

$$E(x)=\frac{q}{\varepsilon}\left[N_Ax_p-N_D(d-x)\right]. \tag{18}$$

The surface potential is the junction potential from (8) plus the integral of this field over the layer:

$$\phi_s=\frac{q}{\varepsilon}\left[\frac{N_Ax_p^2}{2}+N_Ax_pd-\frac{N_Dd^2}{2}\right]. \tag{19}$$

Setting $\phi_s=U$ and multiplying by $2\varepsilon/(qN_A)$ gives

$$x_p^2+2dx_p-\frac{N_D}{N_A}d^2-\frac{2\varepsilon U}{qN_A}=0, \tag{20}$$

whose positive root is

$$x_p=-d+\sqrt{d^2\left(1+\frac{N_D}{N_A}\right)+\frac{2\varepsilon U}{qN_A}}. \tag{21}$$

In (5) the first term vanishes, and $E_s=E(0)$ from (18) leaves

$$V_{acc}=V_{FB}+\frac{q(N_Ax_p-N_Dd)}{C}\qquad(d<x_n). \tag{22}$$

The gate must supply the field lines that end on body acceptors not balanced by layer donors.

Two limits check this result. As $d\to0$, (21) gives $x_p\to\sqrt{2\varepsilon U/(qN_A)}$ and

$$V_{acc}-V_{FB}\to\frac{\sqrt{2q\varepsilon N_AU}}{C}, \tag{23}$$

the body depletion charge divided by the oxide capacitance, as in a surface inversion channel. Here $N_D$ survives only through the chosen onset density, which fixes $U$ and the flat-band reference.

At $d=x_n$, charge balance gives $N_Ax_p=N_Dd$, so (22) meets both (15) and (16) at $V_{FB}$. Differentiating (20) gives $dx_p/dd=(N_Dd/N_A-x_p)/(x_p+d)$, which is zero there. The slope of (22) is then $-qN_D/C$, equal to (17) at $x_s=0$. The turn-on voltage thus passes from buried to surface conduction with continuous slope, though not continuous curvature, while the accumulation voltage has a kink.

## A 4H-SiC example

The inputs are rough values for a 4H-SiC MOSFET at 300 K with source and body grounded: $N_D=N_A=10^{17}$ cm$^{-3}$, a 50 nm oxide, relative permittivities 10.0 and 3.9, and a p-type polysilicon gate. With $E_g=3.26$ eV and $E_C-E_F=0.133$ eV, the built-in voltage is $U=2.984$ V. For $\Phi_G=5.2$ eV, $\chi=3.6$ eV and $10^{11}$ positive fixed charges per cm$^2$, which contribute 0.232 V,

$$V_{FB}=5.2-3.6-0.133-0.232=1.235\ \text{V}.$$

Equation (10) gives $x_n=128.4$ nm. A 200 nm layer is thus thick, with $x_s=200-128.4=71.6$ nm. For equal dopings (9) reads $U=qN_Dx_n^2/\varepsilon$, and hence

$$\psi=\frac{U}{2}\left(\frac{x_s}{x_n}\right)^2=1.492\left(\frac{71.6}{128.4}\right)^2\approx0.46\ \text{V}.$$

The sheet density $N_Dx_s=7.16\times10^{11}$ cm$^{-2}$ over $C=0.0691$ µF/cm$^2$ gives an oxide term of 1.66 V. The result is

$$V_P=1.235-0.463-1.660\approx-0.89\ \text{V},\qquad V_{acc}\approx1.24\ \text{V}.$$

This device is normally on: at $V_G=0$ the open channel holds $2.6\times10^{11}$ electrons per cm$^2$ in the sharp-edge model. The surface potential at pinch-off is $2.984-0.463\approx2.52$ V above the body, so the no-hole condition is well met. By (17), each extra nanometre of layer lowers $V_P$ by about 36 mV, and a 10 nm thickness error moves it by about 0.36 V.

An 80 nm layer is thin. Equation (21) gives $x_p=134$ nm, and the unbalanced acceptor density is $10^{17}$ cm$^{-3}\times54$ nm $=5.4\times10^{11}$ cm$^{-2}$. At 0.232 V per $10^{11}$ cm$^{-2}$ this is 1.25 V, so conduction starts at the surface near 2.49 V. With the same gate and doping, the thinner layer gives a normally-off device.

## How sharp is pinch-off?

Electrons do not vanish at $V_P$. For equal dopings the Debye length is $L_D=x_n\sqrt{kT/(qU)}\approx12$ nm, a visible fraction of $x_s$. A numerical solution of Poisson's equation with mobile electrons and holes, and no assumed depletion edges, leaves $3.5\times10^{10}$ electrons per cm$^2$ in the 200 nm layer at $V_P$. This is 1.75% of $N_Dd$. Pinch-off in (15) is therefore an electrostatic criterion, not the voltage of zero current.

The residue should disappear when $kT$ is lowered at fixed $U$. Let the peak potential lie $BkT/q$ below $U$. Near the peak the curvature is approximately $-qN_D/\varepsilon$ when few electrons remain, so the density is a Gaussian of standard deviation $L_D$. The residual sheet density divided by $N_D$ is

$$m\approx\sqrt{2\pi}\,L_De^{-B}. \tag{24}$$

The lower peak shortens both depletion widths. The tail of holes at the body edge also takes $kT/q$ from the voltage that the sharp-edged junction charge must support. To first order, the derivatives of (10) and (12) then give

$$m\approx \frac{kT}{q}\left[(B+1)\frac{x_n}{2U}+B\,\frac{\varepsilon}{qN_D(x_s+\ell)}\right]. \tag{25}$$

Since $L_D\propto\sqrt{kT}$, equating (24) and (25) makes $B$ grow slowly as $kT$ falls. Quartering $kT$ should thus reduce $m$ by somewhat less than four. The numerical factors are 3.43 and 3.46 in two successive quarterings. A misplaced $V_P$ would instead leave a constant charge or an exponentially vanishing one. The second quartering was repeated with 1 V reverse bias and, separately, with the interface traps treated below; both factors lay between 2.5 and 4.5.

Equation (16) likewise needs $x_s$ to be several Debye lengths. With mobile carriers at 300 K, the gate voltage at $\phi_s=U$ exceeds $V_{FB}$ by about 1 mV for $d=200$ nm, but by 51 mV for 150 nm and 153 mV for 135 nm. The kink at $d=x_n$ is therefore rounded off.

For the thin layer, the numerical gate voltage at $\phi_s=U$ exceeds (22) by 42 mV at 300 K, about 3% of the 1.25 V shift from flat band. The excess falls to 11.2 and 2.8 mV when $kT$ is divided by 4 and 16, as expected of a thermal correction.

## Bias instability

Suppose a bias stress leaves $\delta N$ additional electrons per area trapped at the interface, and that they stay there during the measurement. Then $Q_f$ changes by $-q\,\delta N$, and by (6) both critical voltages rise by

$$\delta V_P=\delta V_{acc}=\frac{q\,\delta N}{C}. \tag{26}$$

For $\delta N=10^{11}$ cm$^{-2}$ the shift is 0.232 V. The window between the voltages is unchanged.

Traps that exchange electrons during the sweep act differently. Let $D$ be their density per area and per electronvolt, taken as constant, and let $V_{FB}$ include their charge at flat band. Depletion to pinch-off lowers the Fermi level relative to the surface bands by $\psi$, expressed in electronvolts. It empties $D\psi$ traps per area and makes the interface more positive, so that

$$V_P=V_{FB}-\psi-\frac{qN_Dx_s}{C}-\frac{qD\psi}{C}. \tag{27}$$

The accumulation onset has $\phi_s=U$ for either thickness. Its trap occupation is that of flat band, and it does not shift. With a rough $D=5\times10^{11}$ cm$^{-2}$eV$^{-1}$, the last term is $-0.54$ V in the sharp-edge model, and $V_P$ moves to about $-1.43$ V.

This value requires time for emission. In equilibrium, with the Fermi level at a trap of depth $E_t$ below the conduction band, emission balances capture at rate $\sigma v n$, where $n=N_Ce^{-E_t/kT}$. Apart from a degeneracy factor, the emission time is

$$\tau=\frac{e^{E_t/kT}}{\sigma vN_C}. \tag{28}$$

The deepest emptied trap lies $0.463+0.133\approx0.60$ eV below the band. With $N_C=1.7\times10^{19}$ cm$^{-3}$ and rough values $\sigma=10^{-16}$ cm$^2$ and $v=2\times10^7$ cm/s, $\tau$ is about 0.3 s. Shallower traps empty sooner. A downward sweep much faster than this therefore leaves the deepest of these traps filled and finds a less negative $V_P$ than a slow one. The effect grows only with the logarithm of the rate: integrating capture and emission with these rough values during a linear sweep gives $V_P\approx-1.41$, $-1.32$ and $-1.20$ V at 1, $10^2$ and $10^4$ V/s. In this model the measured pinch-off voltage depends on sweep rate even without permanent damage.

## Real devices and neglected effects

The doping, oxide thickness and layer thicknesses are in a plausible range for 4H-SiC MOSFETs, but the calculated voltages are not predictions for a particular device. The gate work function and affinity are rough, and an error of 0.1 eV in either moves both voltages by 0.1 V. Real trap densities vary with energy and processing. Among the model corrections evaluated here for the 200 nm layer at 300 K, trap emptying is the largest, at $-0.54$ V.

Other corrections are smaller but not all negligible. Taking single dopant levels at 0.08 eV for donors and 0.20 eV for acceptors, with degeneracies 2 and 4, only 82% and 15% of them are ionized in neutral material. Inserted in (15), the changed Fermi levels alone move $V_P$ by $-47$ mV. The gradual ionization at the depletion edges adds a correction of about 20 mV whose sign depends on the criterion: in a Poisson solution with partial ionization the gate voltage shifts by $-29$ mV if the free-electron sheet is held at $3.5\times10^{10}$ cm$^{-2}$, and by $-70$ mV if free and donor-bound electrons are counted together. Silicon carbide is anisotropic, and a permittivity of 9.7 instead of 10.0 moves it by $-86$ mV. At 450 K, $V_P$ becomes $-1.16$ V and the thin-layer onset 2.26 V. This comparison holds affinity, gate work function and fixed charge constant, lowers the gap by 0.25 meV/K and scales the band densities as $T^{3/2}$.

In the thin layer the surface field at onset is 0.098 MV/cm. For a rough mass of $0.33\,m_e$ normal to the surface, the lowest level of the triangular well lies 52 meV above its bottom, twice $kT$. Confinement therefore delays the surface channel. If the band bending had to grow by the full 52 mV, (5) and (19) would multiply this by $1+\ell/(x_p+d)\approx1.6$, a shift of order 0.08 V. This is an upper estimate, because classical electrons also lie on average $kT$ above the bottom of the well and higher subbands are occupied. Summing the subbands and requiring the same sheet density as the classical gas gives only about 18 mV of extra bending, or about 0.03 V at the gate.

The junction field of 0.23 MV/cm and the oxide field of 0.38 MV/cm at pinch-off are far below rough breakdown fields of 2 to 3 and 10 MV/cm. This says nothing about the off state at high drain voltage, where the field is two-dimensional. The one-dimensional result also requires a channel much longer than the total depletion depth, 328 nm for the thick layer. The numerical output below gives the main values used here.

## Numbers as computed

```
Donor, acceptor density: 1.0e+17, 1.0e+17 cm^-3
Oxide thickness; temperature: 50 nm; 300 K
Relative permittivity SiC, oxide: 10.0, 3.9
Gap, affinity, gate work function: 3.26, 3.6, 5.2 eV
Band densities Nc, Nv: 1.7e+19, 2.5e+19 cm^-3
Fixed positive charge: 1.0e+11 cm^-2
Thermal voltage: 25.85 mV
Ec - Ef in n-layer: 0.133 eV
Built-in voltage: 2.984 V
Oxide capacitance: 0.0691 uF/cm2
Flat-band voltage: 1.235 V
Junction width in n-layer: 128.4 nm
Thick layer d: 200 nm
Surface depletion width at pinch-off: 71.6 nm
Surface band bending at pinch-off: 0.463 V
Oxide part of pinch-off shift: 1.660 V
Thick layer pinch-off V_P: -0.889 V
Thick layer accumulation onset: 1.235 V
V_P change per nm of layer: -36.2 mV/nm
Open-channel density at flat band: 7.157e+11 cm^-2
Open-channel density at V_G=0: 2.632e+11 cm^-2
Thin layer d: 80 nm
Thin layer body depletion width: 134.0 nm
Thin layer onset minus V_FB: 1.252 V
Thin layer accumulation onset: 2.487 V
Poisson electron density at V_P: 3.51e+10 cm^-2
Same, share of N_D d: 1.75 %
Residual ratios, kT quartered: 3.43, 3.46
Thin onset error at kT, kT/4, kT/16: 41.96, 11.17, 2.84 mV
Assumed trap density: 5.0e+11 cm^-2 eV^-1
V_P shift from trap emptying: -0.538 V
Deepest emptied trap below Ec: 0.596 eV
Capture section, speed: 1e-16 cm2, 2e+07 cm/s
Emission time of that trap: 3.06e-01 s
Rigid shift for 1e11 cm^-2 trapped electrons: 0.232 V
Ionized share, neutral n and p: 0.824, 0.152
V_P shift from incomplete ionization: -47.1 mV
V_P at 450 K: -1.157 V
Thin layer onset at 450 K: 2.262 V
V_P shift for permittivity 9.7: -85.6 mV
Peak junction field: 0.232 MV/cm
Oxide field size at V_P: 0.378 MV/cm
Thin layer surface field at onset: 0.098 MV/cm
Lowest triangular-well level there: 52.0 meV
Depth channel length must exceed: 328 nm
```
